# Gibbs energy cost of omitting a minor gas species

When I leave a minor gas species out of an equilibrium calculation, the finished calculation and the species' own standard Gibbs energy suffice to estimate how much of it would have formed and by how much the minimum Gibbs energy lies too high. From the element potentials I derive bounds on the energy, and then both quantities to first order.

## Premises and conventions

I hold the temperature $T$, the pressure $p$ and the element amounts $b_j$ fixed. The gas is ideal, and any condensed phases are pure. The base calculation contains gas species $i$ with amounts $n_i$ and condensed phases $c$ with amounts $m_c$. The omitted gas species is $s$. One formula unit of species $k$ contains $a_{kj}$ atoms of element $j$, and I write $a_k\cdot\lambda=\sum_j a_{kj}\lambda_j$.

For a gas species, $g_k=\mu_k^\circ(T)+RT\ln(p/p^\circ)$ is the molar Gibbs energy of the pure gas at the system pressure. For a condensed phase, $g_c$ is its molar Gibbs energy at $T$ and $p$. With $N=\sum_k n_k$ the total amount of gas and $x_k=n_k/N$,

$$G=\sum_k n_k\,(g_k+RT\ln x_k)+\sum_c m_c g_c ,\qquad \sum_k n_k a_{kj}+\sum_c m_c a_{cj}=b_j .$$

Three further premises concern the base equilibrium:

1. All its listed species and condensed phases have positive amounts.
2. The formula vectors of its species and phases together span the space of the elements. The species $s$ can then be formed from them.
3. The vector $\sum_i x_i a_i$ of the gas composition and the vectors $a_c$ are linearly independent.

I also take the same condensed phases to be present after $s$ is included.

## Element potentials of the base calculation

Differentiating $G$ with respect to $n_i$ gives $g_i+RT\ln x_i$ plus the term $RT(1-\sum_k n_k/N)$, which is zero. Lagrange's conditions at the base minimum are therefore

$$g_i+RT\ln x_i^0=a_i\cdot\lambda^0,\qquad g_c=a_c\cdot\lambda^0 .$$

The superscript 0 marks the base solution. Applying the same relation to the absent species defines its predicted fraction

$$y=\exp\!\left[\frac{a_s\cdot\lambda^0-g_s}{RT}\right].$$

This number isn't yet an equilibrium fraction, because the base fractions already add up to 1.

## An identity for the Gibbs energy

Let $\hat n_k,\hat m_c$ be any nonnegative amounts that satisfy the element balances, with $s$ allowed and $\hat N>0$. I set $q_i=x_i^0$ and $q_s=y$. Then $g_k=a_k\cdot\lambda^0-RT\ln q_k$ for every gas species, $s$ included. Inserting this and $g_c=a_c\cdot\lambda^0$ into $G$, I can collect the terms in $\lambda^0$ with the element balances:

$$G(\hat n,\hat m)=b\cdot\lambda^0+RT\,\hat N\sum_k \hat x_k\ln\frac{\hat x_k}{q_k}.$$

Here $0\ln 0=0$. For the base amounts the sum vanishes, so $G_0=b\cdot\lambda^0$.

The logarithm is concave. Jensen's inequality, with the $\hat x_k$ as weights, gives

$$\sum_k \hat x_k\ln\frac{\hat x_k}{q_k}\ \ge\ -\ln\sum_k q_k .$$

Without $s$, the $q_k$ add up to 1 and the right side is zero. This confirms that the stationary base solution is a global minimum. The same argument applies to a solution that includes $s$ and satisfies the corresponding stationarity conditions.

## Two bounds on the cost

I mark the equilibrium with $s$ included by a prime and define the cost of omission as $\Delta=G_0-G'\ge 0$.

**Upper bound.** I put the primed amounts into the identity. Now $\sum_k q_k=1+y$, and hence

$$\Delta\le N'RT\ln(1+y).$$

**Lower bound.** I exchange the roles of the two solutions: the potentials are now $\lambda'$, the reference fractions are $x_k'$, and the inserted amounts are those of the base solution, which contain no $s$. The identity becomes

$$\Delta=RT\,N_0\sum_i x_i^0\ln\frac{x_i^0}{x_i'}\ \ge\ -N_0RT\ln\sum_i x_i' .$$

The primed fractions of the base species add up to $1-x_s'$. Together,

$$\boxed{-N_0RT\ln(1-x_s')\ \le\ \Delta\ \le\ N'RT\ln(1+y)}$$

A simple case checks the factors. Let the base gas be a single species and $s$ its isomer, with no condensed phase. Both formula vectors are equal, so both fractions are rescaled by the same factor and $x_s'=y/(1+y)$. Also $N'=N_0$. The two bounds then coincide at $N_0RT\ln(1+y)$.

## First order in $y$

It remains to show that $x_s'$ approaches $y$ and $N'$ approaches $N_0$. I keep the base problem fixed and let $y$ tend to zero by raising $g_s$. With $E_i(\lambda)=\exp[(a_i\cdot\lambda-g_i)/RT]$ and $E_s=y\exp[a_s\cdot(\lambda-\lambda^0)/RT]$, the equilibrium equations are

$$N\Big(\sum_i a_iE_i+a_sE_s\Big)+\sum_c m_ca_c=b,\qquad \sum_iE_i+E_s=1,\qquad a_c\cdot\lambda=g_c .$$

The unknowns are $\lambda$, $N$ and $m_c$. At $y=0$ the base solution satisfies these equations. To use the implicit function theorem, I need the linearised equations at that point to have no nonzero homogeneous solution. They read

$$\sum_i \frac{n_i^0\,(a_i\cdot\delta\lambda)}{RT}\,a_i+\delta N\sum_i x_i^0a_i+\sum_c\delta m_c\,a_c=0,$$

$$\sum_i x_i^0\,a_i\cdot\delta\lambda=0,\qquad a_c\cdot\delta\lambda=0 .$$

I take the scalar product of the first equation with $\delta\lambda$. The other two remove the terms in $\delta N$ and $\delta m_c$, leaving

$$\sum_i n_i^0\,(a_i\cdot\delta\lambda)^2=0 .$$

Since every $n_i^0$ is positive, $a_i\cdot\delta\lambda=0$ for all $i$. Premise 2 then gives $\delta\lambda=0$, and premise 3 gives $\delta N=\delta m_c=0$.

The solution therefore depends smoothly on $y$ near zero: $\lambda'=\lambda^0+O(y)$ and $N'=N_0+O(y)$. Positive base amounts remain positive for sufficiently small $y$. It follows that

$$x_s'=y\exp\!\left[\frac{a_s\cdot(\lambda'-\lambda^0)}{RT}\right]=y+O(y^2).$$

Multiplication by $N'$ gives the amount. In the boxed inequality, both bounds become $N_0RTy+O(y^2)$, which fixes the energy:

$$\boxed{n_s'=N_0y+O(y^2),\qquad G_0-G'=N_0RTy+O(y^2)}$$

Here $N_0$ counts the gas alone, without the condensed phases. For a given finite $y$, the expression for $x_s'$ gives $x_s'\approx y$ if $|a_s\cdot(\lambda'-\lambda^0)|\ll RT$. If also $y\ll1$ and $N'\approx N_0$, then $n_s'=N'x_s'\approx N_0y$, and the two bounds give $\Delta\approx N_0RTy$.

## Illustration: SiCl₃ omitted from SiCl₄–H₂ at 1400 K

I use a model system with solid Si and the gases SiCl₄, SiCl₂, HCl and H₂. The omitted species is the radical SiCl₃. The feed is 0.05 mol SiCl₄ and 0.95 mol H₂, and $p=p^\circ=1$ bar.

Adding a combination $a_k\cdot d$ to every $g_k$, with constants $d_j$, shifts $\lambda$ by $d$ and $G$ by the constant $b\cdot d$. It changes neither the composition nor $y$ nor $\Delta$. The formula vectors of Si, H₂ and HCl are independent, so I can set their three $g$ values to zero. The remaining values are then Gibbs energies of reaction, for which I assume these model parameters:

| Reaction | Assumed $g$ of the chloride, kJ/mol |
|---|---|
| Si + 4 HCl → SiCl₄ + 2 H₂ | −70 |
| Si + 2 HCl → SiCl₂ + H₂ | −10 |
| Si + 3 HCl → SiCl₃ + 3/2 H₂ | −5 |

Solid silicon fixes $\lambda_{\rm Si}=0$. With $u=e^{\lambda_{\rm Cl}/RT}$, $v=e^{\lambda_{\rm H}/RT}$ and $k_m=\exp[-g({\rm SiCl}_m)/RT]$, the fractions are

$$x_{{\rm SiCl}_m}=k_mu^m,\qquad x_{\rm HCl}=uv,\qquad x_{{\rm H}_2}=v^2 .$$

**Base calculation.** The fractions must add up to 1, and the gas must carry the Cl/H ratio of the feed:

$$v^2+uv+k_4u^4+k_2u^2=1,\qquad \frac{4k_4u^4+2k_2u^2+uv}{2v^2+uv}=\frac{4n_{{\rm SiCl}_4}^{\rm feed}}{2n_{{\rm H}_2}^{\rm feed}} .$$

The first equation is quadratic in $v$. I insert its positive root into the second and solve for $u$, which gives $u_0=$ 0.0841 and $v_0=$ 0.940. The hydrogen balance then yields

$$N_0=\frac{2n_{{\rm H}_2}^{\rm feed}}{2v_0^2+u_0v_0},$$

or 1.03 mol of gas. The silicon balance leaves 0.0117 mol of solid Si, so the assumed phase is present.

**Prediction.** The omitted radical has $y=k_3u_0^3=$ 9.14 × 10⁻⁴. From this number and $N_0$ I predict 9.41 × 10⁻⁴ mol SiCl₃ and a Gibbs energy lowering of 11.0 J.

**Calculation with SiCl₃.** I add $k_3u^3$ to the sum of fractions and $3k_3u^3$ to the chlorine count, then solve again for $u_1$ and $v_1$. Solid Si remains, with 0.0115 mol. Because $G=b\cdot\lambda$ in both solutions and $\lambda_{\rm Si}=0$ in both,

$$\Delta=RT\left[4n_{{\rm SiCl}_4}^{\rm feed}\ln\frac{u_0}{u_1}+2n_{{\rm H}_2}^{\rm feed}\ln\frac{v_0}{v_1}\right].$$

| Quantity | First order | With SiCl₃ included |
|---|---|---|
| Amount of SiCl₃, mol | 9.41 × 10⁻⁴ | 9.25 × 10⁻⁴ |
| Lowering of $G$, J | 11.0 | 10.9 |

The first-order amount is too large by 1.7 % and the first-order energy by 0.87 %. Relative to $N_0y$, the error in the amount is 19 times $y$. The cause is the shift of the chlorine potential: forming SiCl₃ lowers $u$, and the fraction of SiCl₃ varies as $u^3$. In this model $y$ by itself would understate the error, whereas $3\ln(u_1/u_0)=$ −0.0173 is the shift $a_s\cdot(\lambda'-\lambda^0)/RT$ that enters the condition for $x_s'\approx y$.